\section*{The dilute Fermi gas: residue, effective mass and momentum distribution}

Take a uniform, unpolarized gas of spin-$1/2$ fermions of mass $m$, in its normal state at zero temperature. Opposite spins interact through a contact potential with scattering length $a>0$. We treat $\lambda=k_Fa$ as small, and all results hold through order $\lambda^2$.

Set $\hbar=m=k_F=1$, so that the free energy of motion is $\epsilon_k=k^2/2$ and the coupling is $g=4\pi\lambda$. Write $\int_{\mathbf p}=\int d^3p/(2\pi)^3$. The free occupation $f_p$ is $1$ for $p<1$ and $0$ otherwise, and $\bar f_p=1-f_p$. The density per spin is $n_0=1/(6\pi^2)$, and $n(k)$ is the interacting occupation per spin.

Energies are measured from the constant first-order shift $gn_0$, and the Green function obeys $G^{-1}=\omega-\epsilon_k-\Sigma(k,\omega)$. Its pole defines the quasiparticle energy $E(k)$. At the Fermi surface, $Z=(1-\partial_\omega\mathrm{Re}\,\Sigma)^{-1}$ is the residue and $1/m^*=dE/dk$ defines the effective mass.

\subsection*{Problem 1. A finite self-energy}

Write the second-order self-energy in terms of $g$.

\emph{Predict first: what cancels the divergence from intermediate states of large momentum?}

\textbf{Solution.} Let $\mathbf k$ and an opposite-spin momentum $\mathbf p$ scatter into $\mathbf k_{1,2}=(\mathbf k+\mathbf p)/2\pm\boldsymbol\kappa$. With a cutoff on $\kappa$, the Lippmann--Schwinger equation relates the bare strength $g_0$ to $g$ by $1/g=1/g_0+\int_{\boldsymbol\kappa}\kappa^{-2}$. The first-order term $g_0n_0$ therefore contains the second-order piece $g^2n_0\int_{\boldsymbol\kappa}\kappa^{-2}$. Adding it to the contributions of two particles with one hole and of two holes with one particle gives
\begin{equation}\label{self}
\Sigma=g^2\int_{\mathbf p}\int_{\boldsymbol\kappa}\left[\frac{f_p\bar f_1\bar f_2}{D+i0}+\frac{\bar f_pf_1f_2}{D-i0}+\frac{f_p}{\kappa^2}\right],
\end{equation}
where, with $\kappa_0=|\mathbf k-\mathbf p|/2$,
\begin{equation}\label{denom}
D=\omega+\epsilon_p-\epsilon_1-\epsilon_2=\omega-\epsilon_k+\kappa_0^2-\kappa^2 .
\end{equation}
At large $\kappa$ the second term vanishes, while the first and third cancel up to an integrable remainder of order $\kappa^{-4}$. The cutoff can now be removed.

\subsection*{Problem 2. The jump at the Fermi surface}

Find integrals for $n(k)$ and relate them to $Z$.

\emph{Predict first: which power of $D$ appears in a probability, and which in $\partial_\omega\Sigma$?}

\textbf{Solution.} First-order perturbation theory admixes to the Fermi sea states with one opposite-spin pair lifted out. Each amplitude has magnitude $g/|D|$, with $D$ taken on shell, at $\omega=\epsilon_k$. Summing the probabilities of the states that empty or fill $\mathbf k$ gives
\begin{equation}\label{occ}
\begin{aligned}
1-n(k)&=g^2\int_{\mathbf p}\int_{\boldsymbol\kappa}\frac{f_p\bar f_1\bar f_2}{D^2}\qquad(k<1),\\
n(k)&=g^2\int_{\mathbf p}\int_{\boldsymbol\kappa}\frac{\bar f_pf_1f_2}{D^2}\qquad(k>1).
\end{aligned}
\end{equation}
Differentiating Eq.~\eqref{self} at $k=1$, $\omega=1/2$ produces the same two integrands, so $-\partial_\omega\Sigma=[1-n(1^-)]+n(1^+)$. To second order $Z=1+\partial_\omega\Sigma$, and hence
\begin{equation}\label{jump}
Z=n(1^-)-n(1^+).
\end{equation}

\subsection*{Problem 3. From six dimensions to three}

Reduce Eq.~\eqref{occ} using the momentum transfer $\mathbf q=\mathbf k-\mathbf k_1$ and $y=q/2$.

\emph{Predict first: which momentum components drop out of $D$?}

\textbf{Solution.} The opposite-spin fermion forms a particle--hole pair, whose energy we call $qu$, with $u>0$. Along the pair's momentum, the hole has component $u-y$ and the particle $u+y$. Their common transverse momentum drops out of $D$. It must lie inside a disc of area $\pi P(u-y)$ and outside a concentric disc of area $\pi P(u+y)$, where $P(x)=\max(1-x^2,0)$. The number of pairs per volume is therefore $s\,du/(8\pi^2)$, with
\begin{equation}
s(u,y)=P(u-y)-P(u+y).
\end{equation}
Next put $v=(\epsilon_1-\epsilon_k)/q=y-\mathbf k\cdot\hat{\mathbf q}$. Then $d^3q=2\pi q^2\,dq\,dv/k$ and $|D|=q(u+|v|)$. The factors $q^2$ cancel, and both integrals take the form
\begin{equation}\label{master}
\frac{\lambda^2}{\pi^2k}\int_0^\infty dy\int_0^\infty du\int dv\,\frac{s(u,y)}{(u+|v|)^2},\qquad y-k<v<y+k .
\end{equation}
For $1-n(k)$, the condition $k_1>1$ adds the restriction $v>(1-k^2)/(4y)$. For $n(k)$ outside the sea, this inequality is reversed.

\subsection*{Problem 4. The residue}

Write $n(1^+)=\lambda^2I_+/\pi^2$ and $1-n(1^-)=\lambda^2I_-/\pi^2$, and find $Z$. Use $\ell(y)=\ln[(1+y)/(1-y)]$, whose power series integrates term by term to
\begin{equation}\label{moments}
\int_0^1\ell\,dy=2\ln2,\quad
\int_0^1y^2\ell\,dy=\frac{2\ln2+1}{3},\quad
\int_0^1y^4\ell\,dy=\frac{4\ln2+3}{10}.
\end{equation}

\emph{Predict first: does the depletion just inside the Fermi surface equal the occupation just outside?}

\textbf{Solution.} For $I_+$ the range is $y-1<v<0$, so $y<1$, and the $v$ integral gives $(1-y)/[u(u+1-y)]$. The weight $s$ equals $4uy$ for $u<1-y$, equals $(1+y-u)(1-y+u)$ for $1-y<u<1+y$, and vanishes beyond. Integrating over $u$ leaves
\begin{equation}
I_+=\int_0^1(1-y)\left[4y\ln2+(1+y)\ell-2y\right]dy=2\ln2-\frac23 .
\end{equation}
For $I_-$, integrate over $y$ first, from $\max(0,v-1)$ to $v+1$. In $I_+$, at the same $|v|$, the range is $0<y<1-|v|$. Because $s$ is odd in $y$, subtracting $I_+$ extends the first range to $v-1<y<v+1$ for every $v>0$. Introduce the even function $R(x)=\int_{-1}^1P(x+z)\,dz$ and the variable $t=u+v$:
\begin{equation}
\begin{aligned}
I_--I_+&=\int_0^\infty du\int_0^\infty dv\,\frac{R(u-v)-R(u+v)}{(u+v)^2}\\
&=\int_0^\infty\frac{dt}{t^2}\left[\int_0^tR(x)\,dx-tR(t)\right]=R(0)=\frac43 .
\end{aligned}
\end{equation}
The last integrand is minus the derivative of $t^{-1}\int_0^tR\,dx$. The depletion thus exceeds the outer occupation:
\begin{equation}\label{edges}
n(1^-)=1-\frac{2\lambda^2}{\pi^2}\left(\ln2+\frac13\right),\qquad
n(1^+)=\frac{2\lambda^2}{\pi^2}\left(\ln2-\frac13\right).
\end{equation}
Equation~\eqref{jump} now gives
\begin{equation}\label{residue}
Z=1-\frac{4\ln2}{\pi^2}(k_Fa)^2 .
\end{equation}

\subsection*{Problem 5. How the energy responds to the occupations}

To second order, $E(k)=\epsilon_k+U(k)$ with $U(k)=\mathrm{Re}\,\Sigma(k,\epsilon_k)$. Changing the occupations of both spins by $\delta f$ changes $U$ by $\int_{\mathbf k'}\Phi\,\delta f_{\mathbf k'}$. Find $\Phi$ when $\mathbf k$ and $\mathbf k'$ lie on the Fermi surface at an angle $\theta$.

\emph{Predict first: do products of three occupations survive in $U$?}

\textbf{Solution.} Let $\mathcal P$ denote the principal value. The two numerators over $D$ in Eq.~\eqref{self} add to $f_p-f_pf_1-f_pf_2+f_1f_2$, so the triple products cancel. The lone $f_p$ cancels the third term, because $\mathcal P\int_0^\infty d\kappa\,\kappa_0^2/(\kappa_0^2-\kappa^2)=0$. The symmetry between $1$ and $2$ then gives
\begin{equation}
U=g^2\,\mathcal P\int_{\mathbf p}\int_{\boldsymbol\kappa}\frac{f_1f_2-2f_pf_1}{D}.
\end{equation}
Put $y=\sin(\theta/2)$. Varying $f_1f_2$ fixes the momentum transfer at $q=2y$ and contributes $g^2\chi$. Varying $f_1$ in the second product contributes another $g^2\chi$. Here
\begin{equation}
\chi=2\,\mathcal P\int_{\mathbf p}\frac{f_p}{\epsilon_{\mathbf p+\mathbf q}-\epsilon_p}
=\frac{1}{8\pi^2y}\int_0^\infty\frac{s\,du}{u}
=\frac{1}{4\pi^2}\left(1+\frac{1-y^2}{2y}\,\ell\right),
\end{equation}
since terms with both states filled cancel by antisymmetry.

Varying $f_p$ fixes $\kappa_0=y$ and contributes $g^2B$, with $B=2\,\mathcal P\int_{\boldsymbol\kappa}f_1/(\kappa^2-y^2)$. In a direction with cosine $x$ relative to $\mathbf k+\mathbf k'$, the factor $f_1$ limits $\kappa$ to $r=\rho-x\cos(\theta/2)$, where $\rho^2=y^2+(1-y^2)x^2$. The radial integral is $r+(y/2)\ln|(r-y)/(r+y)|$. The radii for $\pm x$ have sum $2\rho$ and product $y^2$, so adding these directions gives
\begin{equation}
B=\frac{1}{2\pi^2}\int_0^1\left[2\rho+\frac y2\ln\frac{\rho-y}{\rho+y}\right]dx
=\frac{1}{2\pi^2}\left(1-\frac y2\,\ell\right).
\end{equation}
The antiderivative used is $x\rho+(xy/2)\ln[(\rho-y)/(\rho+y)]$. Collecting the three contributions,
\begin{equation}\label{phi}
\Phi=g^2(2\chi+B)=8\lambda^2\left(2+\frac{1-2y^2}{2y}\,\ell\right).
\end{equation}

\subsection*{Problem 6. The effective mass}

Obtain $m^*$ from $\Phi$.

\emph{Predict first: what happens to $U$ if the particle and the whole sea are displaced together in momentum? Will $m^*/m$ equal $1/Z$?}

\textbf{Solution.} On shell, Eq.~\eqref{denom} is a function of relative momenta, so a common displacement leaves $U$ unchanged. A small displacement $b$ along $\mathbf k$ gives $\delta f=b\cos\theta\,\delta(k'-1)$. The two changes of $U$ must cancel:
\begin{equation}
U'(1)=-\frac{1}{4\pi^2}\int_{-1}^1\Phi\cos\theta\;d(\cos\theta).
\end{equation}
To second order $m^*/m=1-U'(1)$. Substitute $\cos\theta=1-2y^2$, with measure $4y\,dy$. The constant in Eq.~\eqref{phi} integrates to zero, and Eq.~\eqref{moments} yields the Galitskii effective mass,
\begin{equation}\label{mass}
\frac{m^*}{m}=1+\frac{4\lambda^2}{\pi^2}\int_0^1(1-2y^2)^2\ell\,dy
=1+\frac{8(7\ln2-1)}{15\pi^2}(k_Fa)^2 .
\end{equation}
Since $U'=\partial_k\Sigma+\partial_\omega\Sigma$ at the Fermi surface, the momentum dependence of the self-energy makes $m^*/m$ smaller than $1/Z$:
\begin{equation}
\frac1Z-\frac{m^*}{m}=\partial_k\Sigma=\frac{4(2+\ln2)}{15\pi^2}\lambda^2 .
\end{equation}

\subsection*{Problem 7. The distribution outside the sea}

Write $n(k)$ for $k>1$ as a double integral, and find its behavior for $k\gg1$.

\emph{Predict first: if $D$ grows as $k^2$, how fast does $n(k)$ fall?}

\textbf{Solution.} Doing the $v$ integral in Eq.~\eqref{master} gives the outer branch of the Belyakov distribution in integral form,
\begin{equation}\label{outer}
n(k)=\frac{\lambda^2}{\pi^2k}\int_{(k-1)/2}^{(k+1)/2}dy\int_0^\infty du\;s\left[\frac{1}{u+(k^2-1)/(4y)}-\frac{1}{u+k-y}\right].
\end{equation}
For large $k$, return to Eq.~\eqref{occ} and integrate over $\mathbf k_1$ and $\mathbf k_2$. When $k>3$, the momentum $\mathbf p=\mathbf k_1+\mathbf k_2-\mathbf k$ lies outside the sea, so $\bar f_p=1$. Also $D=(\mathbf k-\mathbf k_1)\cdot(\mathbf k-\mathbf k_2)$. Expand $D^{-2}$ in $1/k$, using that a Cartesian component has mean zero and mean square $1/5$ over the sea. The leading term is $g^2n_0^2/k^4$, and with $k_F$ restored,
\begin{equation}\label{tail}
n(k)=\frac{4}{9\pi^2}(k_Fa)^2\left(\frac{k_F}{k}\right)^4\left[1+\frac65\frac{k_F^2}{k^2}+O\!\left(\frac{k_F^4}{k^4}\right)\right].
\end{equation}

\subsection*{Problem 8. Hard spheres at $k_Fa=0.4$}

Evaluate the second-order results for hard spheres of diameter $a$ at $k_Fa=0.4$. Compare $n(2k_F)$ with the leading term of the tail.

\emph{Predict first: which departs further from unity, $m^*/m$ or $Z$? Over what range can the tail describe the spheres?}

\textbf{Solution.} At separation $d>a$, the zero-energy reduced radial wave function is proportional to $d-a$, so the scattering length equals the diameter. We model the spheres by the contact potential with this scattering length, on the premise that the momenta concerned satisfy $ka\ll1$. Equations~\eqref{mass} and \eqref{residue} give
\begin{equation}
\frac{m^*}{m}=1.0333,\qquad Z=0.9551.
\end{equation}
The residue departs further from unity than the mass ratio does. Equation~\eqref{edges} gives
\begin{equation}
n(k_F^-)=0.9667,\qquad n(k_F^+)=0.0117,
\end{equation}
a jump of $0.9551$, equal to $Z$.

The leading term of Eq.~\eqref{tail} is $0.00721\,(k_F/k)^4$. At $k=2k_F$ it equals $0.000450$, whereas numerical integration of Eq.~\eqref{outer} gives $0.000582$, larger by a factor of $1.29$. At this momentum $ka=0.80$, so both occupations are values of the contact model. For the spheres, the tail requires $k\gg k_F$ together with $k\ll1/a=2.5\,k_F$, and at this density the two premises leave no wide common range.